# A Constant in the Exchange Kernel and Time-Dependent Hartree-Fock Excitations, part 1

(Sections cited here and not found follow in the second part.)

## First half: levels, response matrices and the constant

A calculation in a periodic cell has to deal with the divergence of the Coulomb interaction at zero wavevector. Treatments that change only this term give exchange kernels which differ by a constant. At distances small compared with the cell, the periodic kernel also differs from that of an isolated system by a constant, to leading order in the inverse cell size. The problem asks what such a constant does to orbital levels and to excitation energies.

**Setting.** There are $N$ electrons in a closed shell, with $n=N/2$ spatial orbitals filled by both spins and all others empty. The orbitals are real and orthonormal. Labels $i,j$ denote occupied orbitals, $a,b$ empty ones, and $p,q,r,s$ any orbital. The density matrix of one spin is

$$P(\mathbf r,\mathbf r')=\sum_i\varphi_i(\mathbf r)\varphi_i(\mathbf r'),\qquad P^2=P,\qquad \mathrm{Tr}\,P=n .$$

The Hartree interaction has the kernel $v(\mathbf r,\mathbf r')$ and the exchange interaction the kernel $v_x(\mathbf r,\mathbf r')$. They are normally the same function, but separate names show where a constant enters. Both are real and symmetric in their arguments. Two-electron integrals are written in charge-density order,

$$(pq|rs)=\iint\varphi_p(\mathbf r)\varphi_q(\mathbf r)\,v(\mathbf r,\mathbf r')\,\varphi_r(\mathbf r')\varphi_s(\mathbf r')\,d\mathbf r\,d\mathbf r',$$

and a subscript, as in $(pq|rs)_x$, means that $v_x$ replaces $v$. The replacement to be studied is

$$v_x(\mathbf r,\mathbf r')\;\to\;v_x(\mathbf r,\mathbf r')+C ,$$

where $C$ is an energy. The symbol $\Delta$ denotes the change that this replacement causes.

### (a) Find the Fock operator from the energy, and the condition for a stationary determinant.

**Solution.** Let $h$ be the kinetic energy plus the attraction of the nuclei. The total density is $2P(\mathbf r,\mathbf r)$, so the Hartree energy is $\frac12\cdot 2\cdot 2=2$ times the double integral of $P(\mathbf r,\mathbf r)\,v\,P(\mathbf r',\mathbf r')$. Exchange acts between equal spins, with a factor $-\frac12$ for each of two spins. Hence

$$E[P]=2\,\mathrm{Tr}(hP)+2\iint P(\mathbf r,\mathbf r)\,v\,P(\mathbf r',\mathbf r')-\iint v_x\,P(\mathbf r,\mathbf r')P(\mathbf r',\mathbf r).$$

The repulsion of the nuclei is a fixed number and is left out. Now vary $P$ by $\delta P$. Both double integrals are quadratic in $P$ and symmetric, so each gives twice the term with one factor varied:

$$\delta E=2\,\mathrm{Tr}(h\,\delta P)+4\iint P(\mathbf r',\mathbf r')\,v\,\delta P(\mathbf r,\mathbf r)-2\iint v_x P(\mathbf r,\mathbf r')\,\delta P(\mathbf r',\mathbf r).$$

This has the form $\delta E=2\,\mathrm{Tr}(F\,\delta P)$ with the Fock operator

$$F=h+2J-K,\qquad J(\mathbf r)=\int v(\mathbf r,\mathbf r')P(\mathbf r',\mathbf r')\,d\mathbf r',\qquad K(\mathbf r,\mathbf r')=v_x(\mathbf r,\mathbf r')P(\mathbf r,\mathbf r').$$

Here $J$ multiplies a function by a potential, while $K$ is an integral operator. Inserting the sum for $P$ gives the matrix elements of exchange,

$$K_{pq}=\sum_j (pj|jq)_x .$$

Mix a small amount $\eta$ of an empty orbital into an occupied one, $\varphi_i\to\varphi_i+\eta\varphi_a$. To first order, $\delta P=\eta\,(|a\rangle\langle i|+|i\rangle\langle a|)$. Because $F$ is real and symmetric, $\delta E=4\eta F_{ai}$. The energy is stationary against all such mixings when

$$F_{ai}=0\quad\text{for all }i,a .$$

Then $F$ has no element between the occupied and the empty space, which is the same as $[F,P]=0$. Each space can be rotated within itself until $F$ is diagonal. That rotation leaves $P$ unchanged, and it defines the levels $\varepsilon_i$ and $\varepsilon_a$.

### (b) Add the constant to the exchange kernel. What happens to the orbitals, the levels and the total energy?

**Solution.** From the definition of $K$, the added part is $\Delta K(\mathbf r,\mathbf r')=C\,P(\mathbf r,\mathbf r')$. The matrix elements say the same, since a constant factorises the double integral:

$$\Delta K_{pq}=C\sum_j\langle p|j\rangle\langle j|q\rangle=C\,P_{pq}.$$

Exchange enters $F$ with a minus sign, so at a given density matrix

$$\Delta F=-C\,P .$$

A constant in the exchange kernel therefore does not act as a constant in the Fock operator. It acts as a projector on the occupied space. Since $P_{ai}=0$, the condition $F_{ai}=0$ continues to hold and the same determinant is stationary. In the basis of the old orbitals $P$ is diagonal, with the value 1 for occupied and 0 for empty orbitals, so the orbitals are also unchanged and

$$\Delta\varepsilon_i=-C,\qquad \Delta\varepsilon_a=0,\qquad \Delta(\varepsilon_a-\varepsilon_i)=+C .$$

An electron in an occupied orbital feels the added exchange because that orbital is part of $P$. An empty orbital is orthogonal to everything in $P$, and a constant kernel cannot undo this orthogonality.

The energy changes by

$$\Delta E=-C\iint P(\mathbf r,\mathbf r')P(\mathbf r',\mathbf r)=-C\,\mathrm{Tr}\,P^2=-C\,\mathrm{Tr}\,P=-\frac{CN}{2}.$$

The third step uses $P^2=P$. The shift is the same for every closed-shell determinant with $N$ electrons, so the ordering of these determinants by energy is preserved and the lowest one stays the lowest.

The rule that the lowest $n$ levels should be filled is less robust. If $C$ is negative and larger in size than the original gap between the highest occupied and the lowest empty level, the occupied level ends above the empty one. The old determinant is still stationary, but an iteration that fills levels from below would leave it. In what follows the old occupied orbitals are taken to remain occupied.

### (c) Derive the equations for the excitation energies in time-dependent Hartree-Fock theory.

**Solution.** In this theory each occupied orbital moves in the instantaneous mean field, $i\hbar\,\partial_t\varphi_i=F[P(t)]\,\varphi_i$. The orbitals become complex, so $P=\sum_i|\varphi_i\rangle\langle\varphi_i|$ now contains a complex conjugate. Differentiating both factors gives

$$i\hbar\frac{dP}{dt}=\sum_i\big(F|\varphi_i\rangle\langle\varphi_i|-|\varphi_i\rangle\langle\varphi_i|F\big)=[F[P],P].$$

The minus sign comes from the conjugate equation for $\langle\varphi_i|$, with $F$ Hermitian. Excitation energies are $\hbar\omega$ for the free small oscillations about the stationary state.

Write $P=P_0+\delta P$. To first order, $P^2=P$ requires $P_0\,\delta P+\delta P\,P_0=\delta P$. Between two occupied orbitals this reads $2\,\delta P_{ij}=\delta P_{ij}$, so $\delta P_{ij}=0$. Between two empty ones it reads $0=\delta P_{ab}$. The elements $\delta P_{ai}$ and $\delta P_{ia}$ remain.

The first-order equation of motion is

$$i\hbar\,\frac{d\,\delta P}{dt}=[F_0,\delta P]+[\delta F,P_0].$$

With $F_0$ diagonal, and $P_0$ equal to 1 on occupied and 0 on empty orbitals, its elements are

$$i\hbar\,\delta\dot P_{ai}=(\varepsilon_a-\varepsilon_i)\,\delta P_{ai}+\delta F_{ai},\qquad
i\hbar\,\delta\dot P_{ia}=-(\varepsilon_a-\varepsilon_i)\,\delta P_{ia}-\delta F_{ia}.$$

The change of the mean field follows from the definitions of $J$ and $K$ with $\delta P=\sum_{rs}|r\rangle\delta P_{rs}\langle s|$:

$$\delta F_{pq}=\sum_{rs}\big[2(pq|rs)-(pr|sq)_x\big]\,\delta P_{rs}.$$

For $p=a$, $q=i$ the sum over $rs$ has two parts, $rs=bj$ and $rs=jb$:

$$\delta F_{ai}=\sum_{jb}\big[2(ai|bj)-(ab|ji)_x\big]\delta P_{bj}+\sum_{jb}\big[2(ai|jb)-(aj|bi)_x\big]\delta P_{jb}.$$

For $p=i$, $q=a$ the same two parts give

$$\delta F_{ia}=\sum_{jb}\big[2(ia|bj)-(ib|ja)_x\big]\delta P_{bj}+\sum_{jb}\big[2(ia|jb)-(ij|ba)_x\big]\delta P_{jb}.$$

For real orbitals and symmetric kernels, the two orbitals within a pair may be exchanged, and so may the two pairs. Hence $(ab|ji)_x=(ij|ab)_x$ and $(aj|bi)_x=(ib|ja)_x$. Define

$$A_{ia,jb}=(\varepsilon_a-\varepsilon_i)\,\delta_{ij}\delta_{ab}+2(ia|jb)-(ij|ab)_x,$$

$$B_{ia,jb}=2(ia|jb)-(ib|ja)_x .$$

Insert an oscillation that keeps $\delta P$ Hermitian, with real amplitudes: $\delta P_{bj}=X_{jb}e^{-i\omega t}+Y_{jb}e^{i\omega t}$ and $\delta P_{jb}=X_{jb}e^{i\omega t}+Y_{jb}e^{-i\omega t}$. The terms with $e^{-i\omega t}$ carry $X$ in $\delta P_{bj}$ and $Y$ in $\delta P_{jb}$. Collecting them gives

$$AX+BY=\hbar\omega X,\qquad BX+AY=-\hbar\omega Y .$$

The sum and the difference of these two equations are

$$(A+B)(X+Y)=\hbar\omega\,(X-Y),\qquad (A-B)(X-Y)=\hbar\omega\,(X+Y).$$

Elimination of $X-Y$ leaves an ordinary eigenvalue problem,

$$(A-B)(A+B)(X+Y)=(\hbar\omega)^2(X+Y).$$

These are singlet excitations, because both spins were given the same $\delta P$. If the two spins have opposite $\delta P$, the total density does not change and the Hartree terms $2(ia|jb)$ drop out of $A$ and $B$. Exchange acts within each spin and stays as it is. This gives the triplet energies. The Tamm-Dancoff approximation sets $B=0$, so that $\hbar\omega$ is an eigenvalue of $A$.

The term $-(ij|ab)_x$ is the direct electron-hole attraction. It couples the density $\varphi_i\varphi_j$ of the hole to the density $\varphi_a\varphi_b$ of the electron. Although it looks like a classical attraction between charges, it derives from the exchange operator, and this is why a constant in $v_x$ reaches it.

### (d) Show that the constant leaves all these excitation energies unchanged.

**Solution.** Part (b) allows the same orbitals to be used before and after. The constant factorises the integrals in the response matrices as it did in the Fock operator. For the attraction,

$$\Delta(ij|ab)_x=C\int\varphi_i\varphi_j\,d\mathbf r\int\varphi_a\varphi_b\,d\mathbf r'=C\,\delta_{ij}\delta_{ab}.$$

The level difference in $A$ grows by $C$ and the attraction, which is subtracted, also grows by $C$:

$$\Delta A_{ia,jb}=\big[\,0-(-C)\,\big]\delta_{ij}\delta_{ab}-C\,\delta_{ij}\delta_{ab}=0 .$$

In the square bracket, the first entry is the shift of the empty level and the second that of the occupied level. The exchange integral in $B$ changes by

$$\Delta(ib|ja)_x=C\,\langle i|b\rangle\langle j|a\rangle=0,$$

because occupied and empty orbitals are orthogonal. The Hartree integrals do not contain $v_x$. Therefore

$$\Delta A=0,\qquad \Delta B=0 .$$

Equal matrices have equal eigenvalues and eigenvectors, so every $\hbar\omega$ is unchanged, together with $X$ and $Y$. The argument covers singlets, triplets and the Tamm-Dancoff approximation, as it treats each term separately. Transition dipoles are built from the orbitals and from $X+Y$, and are unchanged as well.

The physical content is clearest for an electron and a hole that are far apart. Let the original attraction fall off as $1/R$ with their distance $R$. After the replacement it tends to $C$ instead of zero, so the energy of the distant pair tends to

$$(\varepsilon_a-\varepsilon_i+C)-C=\varepsilon_a-\varepsilon_i ,$$

with the old levels on both sides. An attraction that does not depend on distance exerts no force between the two particles. It relabels part of the pair energy as gap energy.

This has a consequence for binding energies. If the binding energy of an excitation is defined as the orbital gap minus $\hbar\omega$, it changes by $C$, since the gap changes and $\hbar\omega$ does not. Binding energies can therefore be compared only when their gaps refer to the same exchange kernel. For an isolated molecule the natural reference is the bare Coulomb kernel. If a constant has been added to it, that constant must first be removed from the gap.

## Second half: the general reason, its limits, and a periodic cell

**Restatement.** $P$ is the density matrix of one spin, $F[P]$ the Fock operator, and $\varepsilon_i$, $\varepsilon_a$ the occupied and empty levels. Adding $C$ to the exchange kernel changes the Fock operator by $-CP$. Occupied levels move by $-C$, empty levels stay, and the direct attraction $(ij|ab)_x$ grows by $C\delta_{ij}\delta_{ab}$. The response matrices $A$ and $B$ are unchanged. The equation of motion is $i\hbar\,dP/dt=[F[P],P]$.

### (e) Find a reason for the cancellation that uses neither real orbitals nor small oscillations. Does it survive at finite temperature?

**Solution.** The relation $\Delta K(\mathbf r,\mathbf r')=C\,P(\mathbf r,\mathbf r')$ holds for any density matrix, including one built from complex orbitals. With the constant, the right-hand side of the equation of motion becomes

$$[F[P]-CP,\;P]=[F[P],P]-C[P,P]=[F[P],P].$$

A matrix commutes with itself, so the constant disappears from the motion altogether. From the same initial $P$, the system follows the same path for any strength of an external field, which would enter through $h$. The linearised equation displays the two contributions separately:

$$[-CP_0,\delta P]+[-C\,\delta P,P_0]=-C\big(P_0\,\delta P-\delta P\,P_0+\delta P\,P_0-P_0\,\delta P\big)=0 .$$

The first commutator is the shift of the occupied levels. The second is the change of the electron-hole attraction.

This form covers Bloch orbitals in a crystal sampled with many wavevectors, provided that the constant is the same throughout the large periodic cell which the sampling represents.

Nothing in the commutator required $P^2=P$. At a fixed density matrix with fractional occupations $f_p$, the linearised motion is therefore also independent of $C$. The equilibrium density matrix, however, does depend on it. Suppose that at temperature $T$, without the constant,

$$f_p=\frac{1}{1+e^{(\varepsilon_p-\mu)/k_BT}} .$$

At the same $P$ the constant moves the levels to $\varepsilon_p-Cf_p$. For the occupations to remain correct with a new chemical potential $\mu'$, we need $\varepsilon_p-Cf_p-\mu'=\varepsilon_p-\mu$, that is, $Cf_p=\mu-\mu'$ for every $p$. This is impossible when $C\neq0$ and two occupations differ. The electrons then redistribute, and the frequencies can move with them.

A small model shows both sides. Take a ring of 8 sites with 4 spinless electrons. The site energies alternate between $+2$ and $-2$ eV, and the hopping has magnitude 1 eV and a phase of 0.3 rad, which makes the orbitals complex. The interaction is $1/(1+d)$ eV, where $d$ is the number of steps between two sites along the shorter way. The constant is $C=1$ eV.

- At zero temperature, the self-consistent states were found separately with and without $C$. The matrices of the linearised motion differ by at most about $10^{-12}$ eV.
- At $k_BT=1$ eV and a fixed density matrix, the difference is below $10^{-15}$ eV.
- At $k_BT=1$ eV with self-consistent occupations, the upper four levels hold 0.264 electrons without the constant and 0.170 with it. The highest frequency moves from 5.762 to 5.776 eV.

The temperature is deliberately extreme. In an insulator whose gap is very large compared with $k_BT$, both with and without the constant, the occupations are close to 0 and 1 and the redistribution is negligible.

A constant $C$ in the exchange kernel shifts the occupied levels by $-C$ but leaves the time-dependent Hartree-Fock excitation energies unchanged, although at finite temperature this holds only for a fixed density matrix. It remains to find the error when the constant is included in only one of its two places, to determine the constant and the leftover correction in a cubic periodic cell, and to apply the results to a LiF molecule.
